# Strain shifts of Γ and L valleys around a screw dislocation: a numerical check

```python
# Result under test: in isotropic linear elasticity, a straight,
# undissociated screw dislocation has strain
#   eps = b/(4 pi r) (phi_hat t + t phi_hat),  trace(eps) = 0,
# so a cubic Gamma edge has no linear deformation-potential shift, while
# an L valley with unit axis n shifts by
#   dE = Xi_u b (n.t)(n.phi_hat)/(2 pi r).
# b: Burgers length, t: line direction, r: distance from the line,
# phi_hat: azimuthal unit vector, Xi_u: uniaxial deformation potential.
# Lengths are in nm and energies in eV unless a name says otherwise.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import k0

pi = np.pi
rng = np.random.default_rng(4)
identity = np.eye(3)


def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


# Rough typical germanium parameters and chosen operating conditions
lattice = 0.566
xi_u = 16.0
a_gamma = -8.0
mass_l, mass_t = 1.6, 0.08
c11, c12, c44 = 129.0, 48.0, 67.0
poisson = 0.20
eps_r = 16.0
temperature = 300.0
density_cm3 = 1e16
radius = 10.0
partial_gap = 4.0
line_filling = 0.02
band_gap_scale = 1.0

b = lattice / np.sqrt(2)
kt = const.k * temperature / const.e
ex = unit([0, 0, 1])
ez = unit([1, 1, 0])
ey = np.cross(ez, ex)
signs = np.array([[1, 1, 1], [1, 1, -1], [-1, 1, 1], [1, -1, 1]])
names = ["[111]", "[11-1]", "[-111]", "[1-11]"]
valleys = signs / np.sqrt(3)


def distortion(p, x_axis=ex, line=ez, beta=1.0):
    """Numerical gradient G[i,j] = d u_i / d x_j of the displacement."""
    y_axis = np.cross(line, x_axis)
    h = 1e-4

    def displacement(q):
        return line * b * np.arctan2(beta * (q @ y_axis), q @ x_axis) / (2*pi)

    cols = [(displacement(p + h*e) - displacement(p - h*e)) / (2*h)
            for e in identity]
    return np.array(cols).T


def symmetric(g):
    return (g + g.T) / 2


def screw_strain(p, burgers):
    """Derived strain formula for a line along ez through the origin."""
    radial = p - (p @ ez) * ez
    r = np.linalg.norm(radial)
    azimuth = np.cross(ez, radial / r)
    return burgers/(4*pi*r)*(np.outer(azimuth, ez) + np.outer(ez, azimuth))


# Displacement differentiated directly, against the derived formulas
for r in (2.0, 10.0, 40.0):
    for phi in (-2.5, -1.1, 0.3, 1.4, 2.7):
        p = r * (np.cos(phi)*ex + np.sin(phi)*ey)
        strain = symmetric(distortion(p))
        assert abs(np.trace(strain)) < 1e-9
        assert np.allclose(strain, screw_strain(p, b), atol=1e-8, rtol=0)
        measured = np.array([xi_u * n @ strain @ n for n in valleys])
        azimuth = -np.sin(phi)*ex + np.cos(phi)*ey
        general = xi_u*b*(valleys @ ez)*(valleys @ azimuth)/(2*pi*r)
        special = np.sqrt(2)*xi_u*b*np.sin(phi)/(6*pi*r)
        assert np.allclose(measured, general, atol=1e-7, rtol=0)
        assert np.allclose(measured, [-special, special, 0, 0],
                           atol=1e-7, rtol=0)
        assert abs(measured.sum()) < 1e-7

# Burgers circuit by summing the numerical gradient around the line
steps = 400
circuit = 0.0
for phi in (np.arange(steps) + 0.5) * 2*pi/steps:
    p = 5.0 * (np.cos(phi)*ex + np.sin(phi)*ey)
    azimuth = -np.sin(phi)*ex + np.cos(phi)*ey
    circuit += ez @ distortion(p) @ azimuth * 5.0 * 2*pi/steps
assert abs(circuit / b - 1) < 1e-6

# Linear coupling tensors allowed by the tetrahedral point group
group = []
for perm in itertools.permutations(range(3)):
    for s in itertools.product((1, -1), repeat=3):
        if np.prod(s) == 1:
            group.append(np.diag(s) @ identity[list(perm)])
assert len(group) == 24
raw = symmetric(rng.normal(size=(3, 3)))
gamma_tensor = np.mean([g @ raw @ g.T for g in group], axis=0)
assert np.allclose(gamma_tensor, np.trace(raw)/3*identity)
n0 = valleys[0]
little = [g for g in group if np.allclose(g @ n0, n0)]
l_tensor = np.mean([g @ raw @ g.T for g in little], axis=0)
side = unit([1, -1, 0])
d_part = side @ l_tensor @ side
u_part = n0 @ l_tensor @ n0 - d_part
assert abs(u_part) > 1e-3
assert np.allclose(l_tensor, d_part*identity + u_part*np.outer(n0, n0))

# Microscopic test: fcc s-band with distance-dependent hopping
bonds = np.array([v for v in itertools.product((-0.5, 0, 0.5), repeat=3)
                  if np.count_nonzero(v) == 2])


def band_energy(deformation, k):
    # k.R is fixed because the wavevector follows the deformed lattice
    lengths = np.linalg.norm(bonds @ deformation.T, axis=1)
    return np.sum(np.exp(-3*(lengths*np.sqrt(2) - 1)) * np.cos(bonds @ k))


def linear_response(g, k, s=1e-4):
    return (band_energy(identity + s*g, k)
            - band_energy(identity - s*g, k)) / (2*s)


k_l = pi * signs
toy_xi = (3*linear_response(np.outer(n0, n0), k_l[0])
          - linear_response(identity, k_l[0])) / 2
assert abs(toy_xi) > 0.1
g_screw = distortion(7.0*(np.cos(0.8)*ex + np.sin(0.8)*ey))
g_screw = g_screw / np.linalg.norm(g_screw)
for k, n in zip(k_l, valleys):
    assert abs(linear_response(g_screw, k) - toy_xi*(n @ g_screw @ n)) < 1e-5
k_gamma = np.zeros(3)
assert abs(linear_response(g_screw, k_gamma)) < 1e-5
assert abs(linear_response(identity, k_gamma)) > 1
e0 = band_energy(identity, k_gamma)
q1 = band_energy(identity + 1e-3*g_screw, k_gamma) - e0
q2 = band_energy(identity + 2e-3*g_screw, k_gamma) - e0
assert abs(q1) > 1e-8 and abs(q2/q1 - 4) < 0.04


# Zinc-blende piezoelectric polarization, in units of 2 e14
def polarization(strain):
    return np.array([strain[1, 2], strain[0, 2], strain[0, 1]])


p = 8.0*(np.cos(0.7)*ex + np.sin(0.7)*ey)
pol = polarization(symmetric(distortion(p)))
assert np.linalg.norm(pol) > 1e-4
assert np.linalg.norm(pol - (pol @ ez)*ez) < 1e-9
line111, x111 = unit([1, 1, 1]), unit([1, -1, 0])
p = 8.0*(np.cos(0.7)*x111 + np.sin(0.7)*np.cross(line111, x111))
pol = polarization(symmetric(distortion(p, x111, line111)))
assert np.linalg.norm(pol - (pol @ line111)*line111) > 1e-4

# Cubic elastic anisotropy: equilibrium with the full stiffness tensor
stiff = np.zeros((3, 3, 3, 3))
for i, j, k, l in itertools.product(range(3), repeat=4):
    stiff[i, j, k, l] = (c12*(i == j)*(k == l)
                         + c44*((i == k)*(j == l) + (i == l)*(j == k))
                         + (c11 - c12 - 2*c44)*(i == j == k == l))
anisotropy = 2*c44/(c11 - c12)
X, Y, B = sp.symbols("X Y B", positive=True)
hess = sp.lambdify((X, Y, B), sp.hessian(sp.atan2(B*Y, X), (X, Y)), "numpy")


def force(beta):
    plane = np.array([ex, ey])
    h3 = plane.T @ np.array(hess(1.3, 0.8, beta), dtype=float) @ plane
    return np.linalg.norm(np.einsum("ijkl,k,jl->i", stiff, ez, h3))


beta = np.sqrt(anisotropy)
assert force(beta) < 1e-10 and force(1.0) > 1

# Edge-dislocation strain from its displacement, for the partials
V = sp.symbols("V", positive=True)
R2 = X**2 + Y**2
ux = (sp.atan2(Y, X) + X*Y/(2*(1-V)*R2)) / (2*sp.pi)
uy = -((1-2*V)/(4*(1-V))*sp.log(R2)
       + (X**2-Y**2)/(4*(1-V)*R2)) / (2*sp.pi)
div = sp.diff(ux, X) + sp.diff(uy, Y)
for comp, var in ((ux, X), (uy, Y)):
    navier = (1-2*V)*(sp.diff(comp, X, 2) + sp.diff(comp, Y, 2)) \
        + sp.diff(div, var)
    assert abs(float(navier.subs({X: 1.3, Y: 0.7, V: 0.2}))) < 1e-12
edge_trace = -(1-2*V)*Y/(2*sp.pi*(1-V)*R2)
assert abs(float((div-edge_trace).subs({X: 1.3, Y: 0.7, V: 0.2}))) < 1e-12
shear = (sp.diff(ux, Y) + sp.diff(uy, X))/2
edge = sp.lambdify((X, Y, V), [sp.diff(ux, X), sp.diff(uy, Y), shear],
                   "numpy")
glide_y = unit([1, -1, 1])
glide_x = np.cross(glide_y, ez)
partials = lattice/6*np.array([[2, 1, -1], [1, 2, 1]])
assert np.allclose(partials.sum(axis=0), b*ez)
assert np.allclose(partials @ glide_y, 0)


def partial_strain(p, burgers):
    exx, eyy, exy = edge(p @ glide_x, p @ glide_y, poisson)
    in_plane = (exx*np.outer(glide_x, glide_x)
                + eyy*np.outer(glide_y, glide_y)
                + exy*(np.outer(glide_x, glide_y)
                       + np.outer(glide_y, glide_x)))
    return screw_strain(p, burgers @ ez) + (burgers @ glide_x)*in_plane


gamma_partial, l_partial = 0.0, 0.0
for order in (1, -1):
    offset = order*partial_gap/2*glide_x
    for phi in (np.arange(720) + 0.5)*2*pi/720:
        p = radius*(np.cos(phi)*ex + np.sin(phi)*ey)
        total = (partial_strain(p - offset, partials[0])
                 + partial_strain(p + offset, partials[1]))
        trace = np.trace(total)
        gamma_partial = max(gamma_partial, abs(a_gamma*trace))
        change = total - screw_strain(p, b) - trace/3*identity
        l_partial = max(l_partial,
                        max(abs(xi_u*n @ change @ n) for n in valleys))
assert gamma_partial > 1e-4

# Worked example on the positive y axis, along [1-10]
point = radius*ey
strain = symmetric(distortion(point))
shifts = np.array([xi_u*n @ strain @ n for n in valleys])
gamma_shift = a_gamma*np.trace(strain)
strength = np.sqrt(2)*xi_u*b/(6*pi)
thermal_radius = strength/kt
weights = np.exp(-shifts/kt)
populations = weights/weights.sum()
aniso_strain = symmetric(distortion(point, beta=beta))
assert abs(np.trace(aniso_strain)) < 1e-9
aniso_shift = xi_u*n0 @ aniso_strain @ n0
assert abs(aniso_shift/shifts[0] - 1/np.sqrt(anisotropy)) < 1e-6

# Screened uniform line charge, checked by integrating the screened
# point-charge potential along the line
density_m3 = density_cm3*1e6
debye = np.sqrt(eps_r*const.epsilon_0*const.k*temperature
                / (const.e**2*density_m3))*1e9
coulomb = const.e/(4*pi*const.epsilon_0*eps_r)*1e9
line_energy = 2*coulomb*line_filling/b*k0(radius/debye)


def yukawa(z):
    distance = np.hypot(radius, z)
    return coulomb*line_filling/b*np.exp(-distance/debye)/distance


integral = 2*quad(yukawa, 0, 40*debye, limit=300)[0]
assert abs(integral/line_energy - 1) < 1e-6
equal_filling = line_filling*abs(shifts[0])/line_energy

# Other neglected scales at the same distance
green_trace = np.trace(distortion(point).T @ distortion(point))/2
assert abs(green_trace/(b**2/(8*pi**2*radius**2)) - 1) < 1e-6
second_gamma = abs(a_gamma)*green_trace
shear_size = abs(ex @ strain @ ez)
second_band = (xi_u*shear_size)**2/band_gap_scale
inverse_mass = identity/mass_t + (1/mass_l-1/mass_t)*np.outer(n0, n0)
kinetic_unit = const.hbar**2/(2*const.m_e*(radius*1e-9)**2)/const.e
kinetic_y = kinetic_unit*(ey @ inverse_mass @ ey)
kinetic_x = kinetic_unit*(ex @ inverse_mass @ ex)
mass_dos = (mass_l*mass_t**2)**(1/3)*const.m_e
nc = 4*2*(2*pi*mass_dos*const.k*temperature/const.h**2)**1.5*1e-6
fugacity = density_cm3/nc*np.exp(-shifts.min()/kt)
assert fugacity < 0.1

print(f"Lattice constant (rough Ge): {lattice:.3f} nm")
print(f"Burgers length b: {b:.4f} nm")
print(f"Xi_u (rough): {xi_u:.1f} eV")
print(f"Gamma deformation potential a_c (rough): {a_gamma:.1f} eV")
print(f"Masses m_l, m_t (rough): {mass_l:.2f}, {mass_t:.2f} m_e")
print(f"Temperature: {temperature:.0f} K; kT: {1e3*kt:.2f} meV")
print(f"Electron density: {density_cm3:.1e} cm^-3")
print(f"Example distance along [1-10]: {radius:.1f} nm")
print(f"Tensor shear strain magnitude: {shear_size:.5f}")
print(f"Gamma first-order shift magnitude: {abs(1e3*gamma_shift):.4f} meV")
for name, n, shift, pop in zip(names, valleys, shifts, populations):
    value = 0.0 if abs(shift) < 1e-8 else 1e3*shift
    print(f"L {name}: n.t = {abs(n @ ez):.4f}, shift = {value:.2f} meV, "
          f"population = {pop:.4f}")
print(f"Shift times distance at phi=90 deg: {strength:.4f} eV nm")
for r in (5.0, 20.0, 50.0):
    print(f"Shift magnitude at {r:.0f} nm: {1e3*strength/r:.2f} meV")
print(f"Radius where shift equals kT: {thermal_radius:.2f} nm")
print(f"C11, C12, C44 (rough): {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Elastic anisotropy 2C44/(C11-C12): {anisotropy:.3f}")
print(f"L [111] shift with anisotropy: {1e3*aniso_shift:.2f} meV")
print(f"Partial separation (rough): {partial_gap:.1f} nm")
print(f"Poisson ratio (rough): {poisson:.2f}")
print(f"Edge part of each partial: {abs(partials[0] @ glide_x):.4f} nm")
print(f"Largest Gamma shift from partials: {1e3*gamma_partial:.2f} meV")
print(f"Largest relative L change from partials: {1e3*l_partial:.2f} meV")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Debye length: {debye:.2f} nm")
print(f"Assumed charge per length b: {line_filling:.3f} e")
print(f"Common line-charge energy: {1e3*line_energy:.2f} meV")
print(f"Charge per b matching L shift (linear): {equal_filling:.3f} e")
print(f"Second-order Gamma strain scale: {1e3*second_gamma:.3f} meV")
print(f"Interband energy denominator (round): {band_gap_scale:.1f} eV")
print(f"Second-order interband scale: {1e3*second_band:.2f} meV")
print(f"Kinetic scale along [1-10], L [111]: {1e3*kinetic_y:.2f} meV")
print(f"Kinetic scale along [001], L [111]: {1e3*kinetic_x:.2f} meV")
print(f"Conduction density of states: {nc:.3e} cm^-3")
print(f"Local fugacity of lowest valley: {fugacity:.5f}")
print("success")
```

It prints:

```
Lattice constant (rough Ge): 0.566 nm
Burgers length b: 0.4002 nm
Xi_u (rough): 16.0 eV
Gamma deformation potential a_c (rough): -8.0 eV
Masses m_l, m_t (rough): 1.60, 0.08 m_e
Temperature: 300 K; kT: 25.85 meV
Electron density: 1.0e+16 cm^-3
Example distance along [1-10]: 10.0 nm
Tensor shear strain magnitude: 0.00318
Gamma first-order shift magnitude: 0.0000 meV
L [111]: n.t = 0.8165, shift = -48.04 meV, population = 0.7484
L [11-1]: n.t = 0.8165, shift = 48.04 meV, population = 0.0182
L [-111]: n.t = 0.0000, shift = 0.00 meV, population = 0.1167
L [1-11]: n.t = 0.0000, shift = 0.00 meV, population = 0.1167
Shift times distance at phi=90 deg: 0.4804 eV nm
Shift magnitude at 5 nm: 96.09 meV
Shift magnitude at 20 nm: 24.02 meV
Shift magnitude at 50 nm: 9.61 meV
Radius where shift equals kT: 18.58 nm
C11, C12, C44 (rough): 129, 48, 67 GPa
Elastic anisotropy 2C44/(C11-C12): 1.654
L [111] shift with anisotropy: -37.35 meV
Partial separation (rough): 4.0 nm
Poisson ratio (rough): 0.20
Edge part of each partial: 0.1155 nm
Largest Gamma shift from partials: 4.42 meV
Largest relative L change from partials: 8.67 meV
Relative permittivity (rough): 16.0
Debye length: 47.81 nm
Assumed charge per length b: 0.020 e
Common line-charge energy: 15.38 meV
Charge per b matching L shift (linear): 0.062 e
Second-order Gamma strain scale: 0.162 meV
Interband energy denominator (round): 1.0 eV
Second-order interband scale: 2.60 meV
Kinetic scale along [1-10], L [111]: 4.76 meV
Kinetic scale along [001], L [111]: 3.25 meV
Conduction density of states: 1.016e+19 cm^-3
Local fugacity of lowest valley: 0.00631
success
```
